# How the Rayleigh number of a reactor gas depends on pressure: a numerical check

```python
# Result under test: for an ideal gas layer at fixed height, temperatures and
# composition, the Rayleigh number Ra = g*beta*dT*L^3/(nu*alpha) scales as
# pressure squared, so 1 bar -> 0.1 bar lowers it a hundredfold.
# Symbols: beta thermal expansion, nu kinematic viscosity, alpha thermal
# diffusivity, L layer height, theta = k_B*T temperature as an energy,
# n number density, w = m*g weight of a molecule, c heat capacity per
# molecule at constant pressure in units of k_B, mu dynamic viscosity,
# kappa thermal conductivity divided by k_B, d molecular diameter.
import numpy as np
from scipy import constants as const

EV = const.electron_volt
ANG = const.angstrom
KB = const.k

# Round model parameters in eV, angstrom and second
height = 2.0e8
theta_cold, theta_hot = 0.04, 0.08
weight = 3.0e-16
heat_capacity = 3.5
mu = 2.0e-16
kappa = 4.0e11
diameter = 4.0
pressures_bar = [1.0, 0.1]

theta_mean = 0.5 * (theta_cold + theta_hot)
delta_theta = theta_hot - theta_cold


def density(pressure_bar):
    """Ideal-gas number density in 1/angstrom^3."""
    return pressure_bar * const.bar * ANG**3 / EV / theta_mean


def rayleigh_formula(pressure_bar):
    """Assembled formula, evaluated in eV and angstrom."""
    n = density(pressure_bar)
    drive = delta_theta / theta_mean * weight * height**3
    return drive * heat_capacity * n**2 / (mu * kappa)


def rayleigh_definition(pressure_bar):
    """Definition in SI units, expansion coefficient by finite difference."""
    mass = weight * EV / ANG / const.g
    temperature = theta_mean * EV / KB
    step = 1.0e-3 * temperature

    def rho(t):
        return mass * pressure_bar * const.bar / (KB * t)

    rho_mean = rho(temperature)
    slope = (rho(temperature + step) - rho(temperature - step)) / (2 * step)
    beta = -slope / rho_mean
    nu = mu * EV / ANG**3 / rho_mean
    alpha = (kappa * KB / ANG) / (rho_mean * heat_capacity * KB / mass)
    delta_t = delta_theta * EV / KB
    ra = const.g * beta * delta_t * (height * ANG)**3 / (nu * alpha)
    return ra, beta * EV / KB, nu / ANG**2, alpha / ANG**2


def sample_transport(n, rng, batches=10, rays=20000, length=3.0e5):
    """Mean free path and n*<s*cos^2> for random targets at rest."""
    path_sum = 0.0
    carry_sum = 0.0
    for _ in range(batches):
        counts = rng.poisson(n * (2 * diameter)**2 * length, rays)
        shape = (rays, counts.max())
        x = rng.uniform(-diameter, diameter, shape)
        y = rng.uniform(-diameter, diameter, shape)
        s = rng.uniform(0.0, length, shape)
        present = np.arange(shape[1])[None, :] < counts[:, None]
        hit = present & (x**2 + y**2 < diameter**2)
        first = np.where(hit, s, length).min(axis=1)
        cosine = rng.uniform(-1.0, 1.0, rays)
        path_sum += first.sum()
        carry_sum += (first * cosine**2).sum()
    total = batches * rays
    return path_sum / total, n * carry_sum / total


rng = np.random.default_rng(12345)
carry_formula = 1.0 / (3.0 * np.pi * diameter**2)

print(f"layer height: {height:.1e} angstrom")
print(f"cold, hot, mean temperature: {theta_cold:.2f}, {theta_hot:.2f}, "
      f"{theta_mean:.2f} eV")
print(f"weight of a molecule: {weight:.1e} eV/angstrom")
print(f"heat capacity per molecule: {heat_capacity:.1f} k_B")
print(f"dynamic viscosity: {mu:.1e} eV s/angstrom^3")
print(f"conductivity / k_B: {kappa:.1e} 1/(angstrom s)")
print(f"molecular diameter (sampling only): {diameter:.1f} angstrom")
print(f"n<s cos^2> from formula: {carry_formula:.6f} 1/angstrom^2")

results = []
for p in pressures_bar:
    n = density(p)
    ra_def, beta, nu, alpha = rayleigh_definition(p)
    ra = rayleigh_formula(p)
    free_path, carry = sample_transport(n, rng)
    free_path_formula = 1.0 / (n * np.pi * diameter**2)
    # Finite-difference error is about 1e-6
    assert abs(ra / ra_def - 1) < 1e-5
    assert abs(beta * theta_mean - 1) < 1e-5
    assert abs(alpha / (kappa / (n * heat_capacity)) - 1) < 1e-10
    # Sampling errors are about 0.2 and 0.4 percent
    assert abs(free_path / free_path_formula - 1) < 0.015
    assert abs(carry / carry_formula - 1) < 0.02
    assert free_path / height < 0.01
    results.append((ra_def, beta, nu, alpha, carry))
    print(f"--- pressure {p:.1f} bar ---")
    print(f"pressure: {n * theta_mean:.4e} eV/angstrom^3")
    print(f"number density: {n:.4e} 1/angstrom^3")
    print(f"expansion coefficient: {beta:.3f} 1/eV")
    print(f"kinematic viscosity: {nu:.4e} angstrom^2/s")
    print(f"thermal diffusivity: {alpha:.4e} angstrom^2/s")
    print(f"Rayleigh number, formula: {ra:.2f} (dimensionless)")
    print(f"Rayleigh number, definition: {ra_def:.2f} (dimensionless)")
    print(f"free path, formula: {free_path_formula:.1f} angstrom")
    print(f"free path, sampled: {free_path:.1f} angstrom")
    print(f"sampled free path / height: {free_path / height:.2e}")
    print(f"n<s cos^2>, sampled: {carry:.6f} 1/angstrom^2")

high, low = results
ratio = high[0] / low[0]
# Mean-free-path model: viscosity and conductivity are taken as proportional
# to n<s cos^2>. The sampling tests only that the free path scales as 1/n,
# not the transport of momentum or energy.
sampled_ratio = (pressures_bar[0] / pressures_bar[1])**2 \
    * (low[4] / high[4])**2
assert abs(ratio - 100) < 1e-6
assert abs(low[2] / high[2] - 10) < 1e-8
assert abs(low[3] / high[3] - 10) < 1e-8
# Squared ratio of two sampled means: error about 1 percent
assert abs(sampled_ratio / 100 - 1) < 0.05

print("--- comparison of the two pressures ---")
print(f"expansion coefficient, low/high: {low[1] / high[1]:.4f}")
print(f"kinematic viscosity, low/high: {low[2] / high[2]:.4f}")
print(f"thermal diffusivity, low/high: {low[3] / high[3]:.4f}")
print(f"Rayleigh number, high/low: {ratio:.4f}")
print(f"Rayleigh ratio from sampled free paths: {sampled_ratio:.1f}")
print("all assertions hold")
```

Printed output:

```
layer height: 2.0e+08 angstrom
cold, hot, mean temperature: 0.04, 0.08, 0.06 eV
weight of a molecule: 3.0e-16 eV/angstrom
heat capacity per molecule: 3.5 k_B
dynamic viscosity: 2.0e-16 eV s/angstrom^3
conductivity / k_B: 4.0e+11 1/(angstrom s)
molecular diameter (sampling only): 4.0 angstrom
n<s cos^2> from formula: 0.006631 1/angstrom^2
--- pressure 1.0 bar ---
pressure: 6.2415e-07 eV/angstrom^3
number density: 1.0403e-05 1/angstrom^3
expansion coefficient: 16.667 1/eV
kinematic viscosity: 6.2848e+15 angstrom^2/s
thermal diffusivity: 1.0986e+16 angstrom^2/s
Rayleigh number, formula: 7574.86 (dimensionless)
Rayleigh number, definition: 7574.87 (dimensionless)
free path, formula: 1912.5 angstrom
free path, sampled: 1913.3 angstrom
sampled free path / height: 9.57e-06
n<s cos^2>, sampled: 0.006638 1/angstrom^2
--- pressure 0.1 bar ---
pressure: 6.2415e-08 eV/angstrom^3
number density: 1.0403e-06 1/angstrom^3
expansion coefficient: 16.667 1/eV
kinematic viscosity: 6.2848e+16 angstrom^2/s
thermal diffusivity: 1.0986e+17 angstrom^2/s
Rayleigh number, formula: 75.75 (dimensionless)
Rayleigh number, definition: 75.75 (dimensionless)
free path, formula: 19124.6 angstrom
free path, sampled: 19077.6 angstrom
sampled free path / height: 9.54e-05
n<s cos^2>, sampled: 0.006623 1/angstrom^2
--- comparison of the two pressures ---
expansion coefficient, low/high: 1.0000
kinematic viscosity, low/high: 10.0000
thermal diffusivity, low/high: 10.0000
Rayleigh number, high/low: 100.0000
Rayleigh ratio from sampled free paths: 99.5
all assertions hold
```
